# Relativity in the coinage metals and the ionic cycle of CsAu: test program

```python
"""Relativity in Cu, Ag, Au and the ionic cycle of CsAu.

Result under test: relativity raises the ionisation energy
IE = E(M+) - E(M) and electron affinity EA = E(M) - E(M-), most in Au;
an ionic solid has energy IE(Cs) - EA(M) - U relative to free atoms,
with U = (alpha/d)(1 - 1/n), alpha the Madelung constant, d the nearest
distance and n the Born exponent.
Method: radial spin-polarised LDA, with Schroedinger or spin-free Dirac
kinetic operator. u = large radial function, kappa = Dirac quantum number.
Atomic units inside; eV and angstrom in the printed results.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from types import SimpleNamespace
from scipy import constants
from scipy.linalg import solve_triangular
from scipy.optimize import minimize_scalar
from scipy.special import erfc
from pyscf import gto, dft
from pyscf.dft import libxc

C = 1 / constants.fine_structure
EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10

# Logarithmic grid; w are the weights for integrals over r.
H_STEP = 0.04
r = np.exp(np.arange(-18.0, 4.4, H_STEP))
w = H_STEP * r
N_GRID = len(r)
# Radial Coulomb kernel; the diagonal carries the end correction for its kink.
KERNEL = 1 / np.maximum.outer(r, r)
KERNEL[np.diag_indices(N_GRID)] *= 1 - H_STEP / 12
RATIO = 2.1


def make_channel(l, kappa_weights, first, count):
    """Orthonormal large and small bases and the operator linking them."""
    zeta = first * RATIO ** np.arange(count)
    zr2 = np.outer(r**2, zeta)
    gauss = np.exp(-zr2) * np.sqrt(w)[:, None]
    large = r[:, None] ** (l + 1) * gauss
    norm = np.linalg.norm(large, axis=0)
    q_large, tri = np.linalg.qr(large / norm)
    # u' + kappa u/r for u = r^(l+1) exp(-zeta r^2)
    small = np.vstack([np.sqrt(weight) * (l + 1 + kappa - 2 * zr2)
                       * r[:, None] ** l * gauss / norm
                       for kappa, weight in kappa_weights])
    small = solve_triangular(tri, small.T, trans="T").T
    q_small, link = np.linalg.qr(small)
    return q_large, q_small, link


def spin_free(l):
    if l == 0:
        return [(-1, 1.0)]
    return [(-l - 1, (l + 1) / (2 * l + 1)), (l, l / (2 * l + 1))]


def orbitals(channel, v, relativistic, count):
    """Lowest electron levels and their charge at each grid point."""
    ql, qs, link = channel
    n = ql.shape[1]
    v_large = ql.T @ (v[:, None] * ql)
    if not relativistic:
        e, vec = np.linalg.eigh(0.5 * link.T @ link + v_large)
        return e[:count], (ql @ vec[:, :count]) ** 2
    vs = np.tile(v, len(qs) // N_GRID)
    v_small = qs.T @ (vs[:, None] * qs) - 2 * C**2 * np.eye(n)
    e, vec = np.linalg.eigh(np.block([[v_large, C * link.T],
                                      [C * link, v_small]]))
    pick = slice(n, n + count)
    charge = (ql @ vec[:n, pick]) ** 2
    lower = (qs @ vec[n:, pick]) ** 2
    return e[pick], charge + lower.reshape(-1, N_GRID, count).sum(axis=0)


def scf(Z, shells, channels, rel, start=None):
    """shells: (channel key, spin-up occupations, spin-down occupations).

    rel holds the channel keys treated relativistically; the first shell
    entry is the s channel, whose last orbital is the valence orbital.
    """
    closed = all(np.array_equal(up, dn) for _, up, dn in shells)
    if start is None:
        x = r * Z ** (1 / 3) / 0.8853
        y = np.tile(Z - np.maximum(Z / (1 + 0.536 * x) ** 2, 1), (2, 1))
    else:
        y = start.copy()
    if closed:
        y[:] = y.mean(axis=0)
    metric = np.tile(1 / (1 + (r / 5) ** 4), 2)
    ys, fs = [], []
    for _ in range(200):
        if closed:
            y[1] = y[0]
        charge = np.zeros((2, N_GRID))
        band, level, radius = np.zeros(2), np.zeros(2), np.zeros(2)
        for spin in range(2):
            if spin == 1 and closed:
                charge[1], band[1] = charge[0], band[0]
                level[1], radius[1] = level[0], radius[0]
                break
            v = (y[spin] - Z) / r
            for index, shell in enumerate(shells):
                occ = np.asarray(shell[1 + spin], float)
                e, dens = orbitals(channels[shell[0]], v,
                                   shell[0] in rel, len(occ))
                charge[spin] += dens @ occ
                band[spin] += e @ occ
                if index == 0:
                    level[spin] = e[-1]
                    radius[spin] = dens[:, -1] @ r
        total = charge.sum(axis=0)
        rho = charge / (4 * np.pi * r**2 * w)
        exc, vxc = libxc.eval_xc("lda,vwn", rho, spin=1)[:2]
        v_hartree = KERNEL @ total
        y_out = r * (v_hartree + np.asarray(vxc[0]).T)
        energy = (band.sum() - np.sum(charge * y / r)
                  + 0.5 * total @ v_hartree + total @ exc)
        if np.sum(charge * abs(y_out - y) / r) < 1e-5:
            return SimpleNamespace(E=energy, level=level, radius=radius, y=y)
        f = (y_out - y).ravel()
        ys, fs = (ys + [y.ravel().copy()])[-8:], (fs + [f])[-8:]
        new = y.ravel() + 0.4 * f
        if len(fs) > 1:
            df, dy = np.diff(fs, axis=0).T, np.diff(ys, axis=0).T
            g = np.linalg.lstsq(metric[:, None] * df, metric * f,
                                rcond=1e-10)[0]
            new -= (dy + 0.4 * df) @ g
        y = new.reshape(2, N_GRID)
    raise RuntimeError("self-consistency not reached")


# Nuclear charge and numbers of closed s, p, d, f shells below the valence s.
ATOMS = {"Cu": (29, (3, 2, 1, 0)), "Ag": (47, (4, 3, 2, 0)),
         "Au": (79, (5, 4, 3, 1)), "Cs": (55, (5, 4, 2, 0)),
         "Na": (11, (2, 1, 0, 0))}
SIZES = {0: (0.008, 30), 1: (0.03, 25), 2: (0.04, 18), 3: (0.15, 13)}
SCALAR = {l: make_channel(l, spin_free(l), *SIZES[l]) for l in SIZES}
ALL_L, NONE = (0, 1, 2, 3), ()


def run(atom, up, down, rel, start=None, channels=SCALAR):
    Z, core = ATOMS[atom]
    shells = [(0, [1] * core[0] + [up], [1] * core[0] + [down])]
    for l in (1, 2, 3):
        if core[l]:
            occ = [2 * l + 1] * core[l]
            shells.append((l, occ, occ))
    return scf(Z, shells, channels, rel, start)


# Test: hydrogenic Dirac levels against the closed formula.
def dirac_level(Z, n, kappa):
    gamma = np.sqrt(kappa**2 - (Z / C) ** 2)
    return C**2 * (1 / np.sqrt(1 + (Z / C / (n - abs(kappa) + gamma)) ** 2) - 1)


hydrogenic_error = 0.0
for n, l, kappa in ((1, 0, -1), (2, 1, 1), (2, 1, -2)):
    channel = make_channel(l, [(kappa, 1.0)], 0.5, 32)
    found = orbitals(channel, -79 / r, True, 1)[0][0]
    exact = dirac_level(79, n, kappa)
    hydrogenic_error = max(hydrogenic_error, abs(found / exact - 1))
assert hydrogenic_error < 1e-4

# Test: at modest Z the spin-free 2p shift is the weighted mean Dirac shift.
found = orbitals(SCALAR[1], -20 / r, True, 1)[0][0] + 20**2 / 8
mean = (dirac_level(20, 2, 1) + 2 * dirac_level(20, 2, -2)) / 3 + 20**2 / 8
assert abs(found / mean - 1) < 0.05

# Test: nonrelativistic Na against a three-dimensional calculation, same basis.
na_first, na_count = 0.03, 16
na_channels = {l: make_channel(l, spin_free(l), na_first, na_count)
               for l in (0, 1)}
na_radial = run("Na", 1, 0, NONE, channels=na_channels).E
na_basis = [[l, [na_first * RATIO**k, 1.0]]
            for l in (0, 1) for k in range(na_count)]
mol = gto.M(atom="Na 0 0 0", basis={"Na": na_basis}, spin=1, verbose=0)
mf = dft.UKS(mol)
mf.xc = "lda,vwn"
mf.grids.level = 4
na_3d = mf.kernel()
assert mf.converged and abs(na_radial - na_3d) < 3e-4

# Energy differences with and without relativity.
IE, EA, neutral, anion, cation = {}, {}, {}, {}, {}
for atom in ("Cu", "Ag", "Au", "Cs"):
    for tag, rel in (("nr", NONE), ("rel", ALL_L)):
        key = atom, tag
        neutral[key] = run(atom, 1, 0, rel)
        cation[key] = run(atom, 0, 0, rel, neutral[key].y)
        IE[key] = (cation[key].E - neutral[key].E) * EV
        if atom != "Cs":
            anion[key] = run(atom, 1, 1, rel, neutral[key].y)
            EA[key] = (neutral[key].E - anion[key].E) * EV
dIE = {a: IE[a, "rel"] - IE[a, "nr"] for a in ("Cu", "Ag", "Au")}
dEA = {a: EA[a, "rel"] - EA[a, "nr"] for a in ("Cu", "Ag", "Au")}
assert dIE["Au"] > dIE["Ag"] > dIE["Cu"] > 0
assert dEA["Au"] > dEA["Ag"] > dEA["Cu"] > 0

# Test: integrate the valence level over its occupation.
nodes, weights = np.polynomial.legendre.leggauss(3)
gold = neutral["Au", "rel"]
janak_IE = janak_EA = 0.0
for f, weight in zip((nodes + 1) / 2, weights / 2):
    janak_IE -= weight * run("Au", f, 0, ALL_L, gold.y).level[0] * EV
    janak_EA -= weight * run("Au", 1, f, ALL_L, gold.y).level[1] * EV
assert abs(janak_IE - IE["Au", "rel"]) < 0.03
assert abs(janak_EA - EA["Au", "rel"]) < 0.03

# Test: an extra diffuse s function must not drain the anions.
wide = dict(SCALAR)
wide[0] = make_channel(0, spin_free(0), SIZES[0][0] / RATIO, SIZES[0][1] + 1)
diffuse_change = 0.0
for atom in ("Cu", "Au"):
    a0 = run(atom, 1, 0, ALL_L, neutral[atom, "rel"].y, wide)
    a1 = run(atom, 1, 1, ALL_L, anion[atom, "rel"].y, wide)
    change = abs((a0.E - a1.E) * EV - EA[atom, "rel"])
    diffuse_change = max(diffuse_change, change)
assert diffuse_change < 0.02

# Cause: relativity in the s equations only, or in the others only.
part = {}
for name, rel in (("s", (0,)), ("pdf", (1, 2, 3))):
    a0 = run("Au", 1, 0, rel, gold.y)
    plus, minus = (run("Au", q, q, rel, a0.y) for q in (0, 1))
    part[name] = ((plus.E - a0.E) * EV - IE["Au", "nr"],
                  (a0.E - minus.E) * EV - EA["Au", "nr"])
for k in (0, 1):
    assert part["s"][k] > abs(part["pdf"][k])

# Spin-orbit effect on IE + EA from the two closed-shell ions of gold.
full, closed_shells = {0: SCALAR[0]}, []
for l in (1, 2, 3):
    for kappa in (l, -l - 1):
        full[l, kappa] = make_channel(l, [(kappa, 1.0)], *SIZES[l])
        occ = [abs(kappa)] * ATOMS["Au"][1][l]
        closed_shells.append(((l, kappa), occ, occ))
ion_energy = []
for q in (0, 1):
    s_occ = [1] * 5 + [q]
    ion_energy.append(scf(79, [(0, s_occ, s_occ)] + closed_shells, full,
                          tuple(full), gold.y).E)
spin_orbit = ((ion_energy[0] - ion_energy[1]) * EV
              - IE["Au", "rel"] - EA["Au", "rel"])
assert abs(spin_orbit) < 0.15


# Madelung constant of the CsCl structure, cube edge 1, from damped sums.
def lattice_sum(damping, reach):
    k = np.arange(-reach, reach + 1.0)
    total = 0.0
    for shift, sign in ((0.0, -1), (0.5, 1)):
        s2 = (k + shift) ** 2
        d2 = (s2[:, None, None] + s2[:, None] + s2).ravel()
        dist = np.sqrt(d2[d2 > 0])
        total += sign * np.sum(damping(dist) / dist)
    return total


near = np.sqrt(3) / 2
alpha = near * (lattice_sum(lambda x: erfc(0.6 * x), 11)
                + 2 * 0.6 / np.sqrt(np.pi))
soft = [lattice_sum(lambda x, s2=s2: np.exp(-s2 * x**2), 20)
        for s2 in (0.09, 0.18)]
alpha_direct = near * (2 * soft[0] - soft[1])
assert abs(alpha - alpha_direct) < 1e-3

# Lattice energy in eV for a distance in angstrom; test by minimisation.
COULOMB = EV * ANG


def lattice_energy(d, n):
    return alpha * COULOMB / d * (1 - 1 / n)


well = minimize_scalar(lambda d: -alpha * COULOMB / d + 3e5 / d**10,
                       bounds=(2.5, 6), method="bounded",
                       options={"xatol": 1e-9})
assert abs(well.fun + lattice_energy(well.x, 10)) < 1e-5

# Cycle for CsAu. Rough inputs: distance and sublimation energies.
distance, born_n, sub_Cs, sub_Au = 3.7, 10, 0.8, 3.8
U = lattice_energy(distance, born_n)
from_atoms = {a: IE["Cs", "rel"] - EA[a, "rel"] - U
              for a in ("Cu", "Ag", "Au")}
from_atoms_nr = IE["Cs", "nr"] - EA["Au", "nr"] - U
formation = sub_Cs + sub_Au + from_atoms["Au"]
formation_nr_ions = sub_Cs + sub_Au + from_atoms_nr
spread = [formation + U - lattice_energy(d, n)
          for d, n in ((3.6, 12), (3.8, 8))]
assert from_atoms["Au"] < min(from_atoms["Ag"], from_atoms["Cu"])
assert from_atoms["Au"] < from_atoms_nr

print(f"speed of light {C:.4f} a.u.; hartree {EV:.5f} eV")
print(f"hydrogenic Z=79 largest relative error {hydrogenic_error:.1e}")
print(f"Na total energy radial {na_radial:.5f}, 3D {na_3d:.5f} hartree")
for a in ("Cu", "Ag", "Au"):
    print(f"{a} IE nonrel {IE[a, 'nr']:.3f}, rel {IE[a, 'rel']:.3f}, "
          f"shift {dIE[a]:.3f} eV")
    print(f"{a} EA nonrel {EA[a, 'nr']:.3f}, rel {EA[a, 'rel']:.3f}, "
          f"shift {dEA[a]:.3f} eV")
    r_nr, r_rel = (neutral[a, t].radius[0] * ANG for t in ("nr", "rel"))
    print(f"{a} valence s mean radius nonrel {r_nr:.3f}, rel {r_rel:.3f} "
          f"angstrom, contraction {100 * (1 - r_rel / r_nr):.1f} %")
    e_nr, e_rel = (anion[a, t].level[0] * EV for t in ("nr", "rel"))
    print(f"{a}- highest s level nonrel {e_nr:.3f}, rel {e_rel:.3f} eV")
for t in ("nr", "rel"):
    e_plus, e_zero = cation["Au", t].E, neutral["Au", t].E
    print(f"Au {t} E(+) {e_plus:.5f}, E(0) {e_zero:.5f}, "
          f"E(-) {anion['Au', t].E:.5f} hartree")
print(f"Cs IE nonrel {IE['Cs', 'nr']:.3f}, rel {IE['Cs', 'rel']:.3f} eV")
print(f"Au from level integral: IE {janak_IE:.3f}, EA {janak_EA:.3f} eV")
print(f"largest EA change, extra diffuse function {diffuse_change:.4f} eV")
for name in ("s", "pdf"):
    print(f"Au shifts, relativity in {name} only: IE {part[name][0]:.3f}, "
          f"EA {part[name][1]:.3f} eV")
print(f"Au spin-orbit change of IE+EA {spin_orbit:.3f} eV")
print(f"Madelung constant {alpha:.5f}, direct sum {alpha_direct:.5f}")
print(f"input distance {distance} angstrom (rough), Born exponent {born_n}")
print(f"input sublimation Cs {sub_Cs}, Au {sub_Au} eV (rough)")
print(f"Coulomb constant {COULOMB:.4f} eV angstrom")
print(f"point-ion attraction {alpha * COULOMB / distance:.3f} eV")
print(f"lattice energy U {U:.3f} eV")
print(f"ion-pair cost IE(Cs)-EA(Au) rel {from_atoms['Au'] + U:.3f}, "
      f"nonrel {from_atoms_nr + U:.3f} eV")
for a in ("Cu", "Ag", "Au"):
    print(f"Cs{a} model, same spacing, from atoms {from_atoms[a]:.3f} eV")
print(f"CsAu from atoms, nonrel ion energies {from_atoms_nr:.3f} eV")
print(f"CsAu from elements {formation:.3f} eV")
print(f"CsAu from elements, nonrel ion energies {formation_nr_ions:.3f} eV")
print(f"CsAu from elements, d=3.6 n=12: {spread[0]:.3f} eV")
print(f"CsAu from elements, d=3.8 n=8: {spread[1]:.3f} eV")
print("checks complete")
```

Output:

```
speed of light 137.0360 a.u.; hartree 27.21139 eV
hydrogenic Z=79 largest relative error 1.1e-06
Na total energy radial -161.38602, 3D -161.38602 hartree
Cu IE nonrel 8.387, rel 8.631, shift 0.244 eV
Cu EA nonrel 1.496, rel 1.600, shift 0.105 eV
Cu valence s mean radius nonrel 1.549, rel 1.519 angstrom, contraction 2.0 %
Cu- highest s level nonrel 0.851, rel 0.825 eV
Ag IE nonrel 7.664, rel 8.261, shift 0.598 eV
Ag EA nonrel 1.363, rel 1.612, shift 0.249 eV
Ag valence s mean radius nonrel 1.720, rel 1.636 angstrom, contraction 4.9 %
Ag- highest s level nonrel 0.825, rel 0.778 eV
Au IE nonrel 7.759, rel 9.915, shift 2.156 eV
Au EA nonrel 1.495, rel 2.620, shift 1.125 eV
Au valence s mean radius nonrel 1.744, rel 1.498 angstrom, contraction 14.1 %
Au- highest s level nonrel 0.765, rel 0.276 eV
Au nr E(+) -17860.49716, E(0) -17860.78230, E(-) -17860.83725 hartree
Au rel E(+) -19016.32777, E(0) -19016.69213, E(-) -19016.78842 hartree
Cs IE nonrel 3.949, rel 4.109 eV
Au from level integral: IE 9.915, EA 2.620 eV
largest EA change, extra diffuse function 0.0003 eV
Au shifts, relativity in s only: IE 2.538, EA 1.313 eV
Au shifts, relativity in pdf only: IE -0.231, EA -0.074 eV
Au spin-orbit change of IE+EA 0.033 eV
Madelung constant 1.76267, direct sum 1.76316
input distance 3.7 angstrom (rough), Born exponent 10
input sublimation Cs 0.8, Au 3.8 eV (rough)
Coulomb constant 14.3996 eV angstrom
point-ion attraction 6.860 eV
lattice energy U 6.174 eV
ion-pair cost IE(Cs)-EA(Au) rel 1.489, nonrel 2.454 eV
CsCu model, same spacing, from atoms -3.665 eV
CsAg model, same spacing, from atoms -3.677 eV
CsAu model, same spacing, from atoms -4.685 eV
CsAu from atoms, nonrel ion energies -3.720 eV
CsAu from elements -0.085 eV
CsAu from elements, nonrel ion energies 0.880 eV
CsAu from elements, d=3.6 n=12: -0.374 eV
CsAu from elements, d=3.8 n=8: 0.244 eV
checks complete
```
